# Dipole sum rule for pi-electron chromophores in the Pariser-Parr-Pople model

## The decision

An absorption calculation on a resist chromophore must decide how many excited states to compute. Iterative solvers deliver states from the bottom of the spectrum, and nothing in a list of ten states tells how much absorption lies above the tenth. In the Pariser-Parr-Pople (PPP) model the total can be had beforehand from the ground state alone, as a sum over bonds. The difference between this total and the strength already found is the strength still missing.

## Model and statement

Each atom \(i\) of a planar pi system carries one orbital at position \((x_i,y_i)\). The operator \(c^\dagger_{i\sigma}\) creates an electron of spin \(\sigma\) there, \(n_{i\sigma}=c^\dagger_{i\sigma}c_{i\sigma}\) and \(n_i=n_{i\uparrow}+n_{i\downarrow}\). The Hamiltonian is

\[
H=\sum_i\varepsilon_i n_i+T+\sum_i U_i n_{i\uparrow}n_{i\downarrow}+\sum_{i<j}V_{ij}(n_i-z_i)(n_j-z_j),
\]
\[
T=\sum_{\rm bonds}\beta_{ij}\sum_\sigma\left(c^\dagger_{i\sigma}c_{j\sigma}+c^\dagger_{j\sigma}c_{i\sigma}\right).
\]

Here \(\varepsilon_i\) is a site energy, \(z_i\) the core charge in units of \(e\), and \(U_i\), \(V_{ij}\) are repulsions. The resonance integrals \(\beta_{ij}\) are real and not positive. Each bond is counted once.

The dipole is taken as site-diagonal: \(\mu_x=-eD\) with \(D=\sum_i x_i n_i\). The cores add only a constant, which has no matrix element between different eigenstates. Moving the origin adds a multiple of the fixed electron number to \(D\), which has none either.

Let \(|0\rangle\) be the exact ground state of \(H\), chosen real, and \(|n\rangle\) the other exact eigenstates with the same electron number. The bond order is \(p_{ij}=\sum_\sigma\langle0|c^\dagger_{i\sigma}c_{j\sigma}|0\rangle\). Then

\[
S_x\equiv\sum_n(E_n-E_0)\,|\langle n|\mu_x|0\rangle|^2=e^2\sum_{\rm bonds}|\beta_{ij}|\,p_{ij}\,(x_i-x_j)^2 .
\]

## Derivation

**From states to a commutator.** The eigenstates are complete, and the term \(n=0\) has zero weight, so

\[
\sum_n(E_n-E_0)|\langle n|D|0\rangle|^2=\langle0|D(H-E_0)D|0\rangle .
\]

Writing out the double commutator gives

\[
[D,[H,D]]=D(HD-DH)-(HD-DH)D=2DHD-D^2H-HD^2 .
\]

In the ground state \(H|0\rangle=E_0|0\rangle\), so its expectation value is \(2\langle DHD\rangle-2E_0\langle D^2\rangle\). This is twice the right-hand side above. Hence

\[
S_x=\frac{e^2}{2}\langle0|[D,[H,D]]|0\rangle .
\]

**How \(D\) acts on a hop.** For one spin orbital, \(n c^\dagger=c^\dagger c\,c^\dagger=c^\dagger(1-c^\dagger c)=c^\dagger\), because \(c^\dagger c^\dagger=0\). For the same reason \(c^\dagger n=0\). So \([n,c^\dagger]=c^\dagger\), and the adjoint relation is \([n,c]=-c\). Number operators of other spin orbitals commute with \(c^\dagger\) and \(c\), since two anticommutations restore the sign. The product rule then gives

\[
[D,c^\dagger_{i\sigma}c_{j\sigma}]=(x_i-x_j)\,c^\dagger_{i\sigma}c_{j\sigma},
\]

which says that a hop from \(j\) to \(i\) changes \(D\) by \(x_i-x_j\).

**What drops out.** Site energies and both repulsion terms are built from occupations, which commute with \(D\). They leave the commutator and act on \(S_x\) only by shaping the ground state, that is, through \(p_{ij}\).

**The remaining term.** With \(\Delta=x_i-x_j\) for each bond, the reverse hop carries \(-\Delta\), so

\[
[H,D]=-[D,T]=-\sum_{\rm bonds}\beta_{ij}\Delta\sum_\sigma\left(c^\dagger_{i\sigma}c_{j\sigma}-c^\dagger_{j\sigma}c_{i\sigma}\right).
\]

A second commutator with \(D\) multiplies the first hop by \(\Delta\) and the reverse one by \(-\Delta\). The relative sign becomes positive again:

\[
[D,[H,D]]=-\sum_{\rm bonds}\beta_{ij}\Delta^2\sum_\sigma\left(c^\dagger_{i\sigma}c_{j\sigma}+c^\dagger_{j\sigma}c_{i\sigma}\right).
\]

In a real state both hops have the same expectation value, so the spin sum gives \(2p_{ij}\). The factor \(\tfrac12\) cancels the 2, and \(-\beta_{ij}=|\beta_{ij}|\). This is the stated result.

## Two sites, solved by hand

Take two equal atoms a distance \(R\) apart along \(x\), with two electrons and \(\varepsilon_i=0\). Relative to the neutral singlet \(|c\rangle\), a doubly occupied site costs \(W=U-V\). Let \(|g\rangle\) and \(|u\rangle\) be the even and odd combinations of the two ionic configurations. The hopping couples \(|c\rangle\) to \(|g\rangle\) with matrix element \(2\beta\), and \(|u\rangle\) stays at energy \(W\). The ground energy is the lower root of \(E^2-WE-4\beta^2=0\):

\[
E_0=\frac{W-s}{2},\qquad s=\sqrt{W^2+16\beta^2}.
\]

Derivatives of \(E_0\) give expectation values. Since \(\langle T\rangle=2\beta p\), the bond order is \(p=\tfrac12\,\partial E_0/\partial\beta=-4\beta/s=4|\beta|/s\). The weight of \(|g\rangle\) in the ground state is \(\partial E_0/\partial W=\tfrac12(1-W/s)\).

With the origin at the midpoint, \(D\) is \(\pm R\) in the ionic configurations and zero in \(|c\rangle\). It therefore connects the ground state only to \(|u\rangle\), with squared element \(R^2(1-W/s)/2\). The transition energy is \(W-E_0=(W+s)/2\). Their product is

\[
\frac{W+s}{2}\cdot\frac{R^2(s-W)}{2s}=\frac{R^2(s^2-W^2)}{4s}=\frac{4\beta^2R^2}{s}=|\beta|\,p\,R^2 ,
\]

as the bond formula requires.

For \(W\to0\) the bond order is 1 and \(S_x=e^2|\beta|R^2\). For \(W\gg4|\beta|\) it falls to \(4|\beta|/W\), and \(S_x\to4e^2\beta^2R^2/W\). A larger \(W=U-V\) raises the transition energy but lowers the squared dipole faster. On-site repulsion thus reduces \(S_x\) here, while the intersite repulsion \(V\), which lowers \(W\), increases it.

For numbers, take \(R=0.134\) nm, \(\beta=-2.4\) eV, \(U=11\) eV and the Ohno repulsion

\[
V_{ij}=\frac{C}{\sqrt{r_{ij}^2+a_{ij}^2}},\qquad a_{ij}=\frac{2C}{U_i+U_j},\qquad C=\frac{e^2}{4\pi\varepsilon_0}=1.44\ \text{eV nm}.
\]

This gives \(W=3.313\) eV, \(p=0.945\), a transition at 6.734 eV and a squared dipole of 0.00605 \(e^2\,\)nm². The product is 0.0407 \(e^2\,\)nm² eV.

## Meaning: the energy taken from a short pulse

Let a field along \(x\) act for a time much shorter than the periods of the transitions, with time integral \(A\). The interaction \(-\mu_x\mathcal E(t)\) multiplies the state by \(\exp(i\mu_xA/\hbar)=\exp(ikD)\), where \(k=-eA/\hbar\). Each hop acquires a phase:

\[
e^{-ikD}c^\dagger_{i\sigma}c_{j\sigma}e^{ikD}=e^{-ik(x_i-x_j)}c^\dagger_{i\sigma}c_{j\sigma}.
\]

Occupation terms are unchanged. Adding the reverse hop turns the phases into a cosine, and the energy taken up is

\[
\Delta E(k)=2\sum_{\rm bonds}|\beta_{ij}|\,p_{ij}\,[1-\cos k(x_i-x_j)]\;\longrightarrow\;k^2S_x/e^2\quad(k\to0).
\]

The pulse gives each bond a phase twist, and a small twist \(\theta\) costs the energy \(|\beta|p\,\theta^2\).

The same energy fixes the integrated absorption cross-section \(\sigma\). For a weak pulse \(\Delta E=A^2S_x/\hbar^2\). The energy that passes per unit area is

\[
\varepsilon_0c\int\mathcal E^2\,dt=\frac{\varepsilon_0c}{\pi}\int_0^\infty|\tilde{\mathcal E}(\omega)|^2d\omega ,
\]

and \(\tilde{\mathcal E}=A\) over the whole range of the transitions. Equating \((\varepsilon_0cA^2/\pi)\int\sigma\,d\omega\) to \(\Delta E\), and passing to photon energy \(E=\hbar\omega\), gives

\[
\int\sigma\,dE=\frac{\pi S_x}{\varepsilon_0\hbar c}.
\]

For chromophores oriented at random in space, \(S_x\) is replaced by \((S_x+S_y)/3\). The out-of-plane part is zero in this model.

## Where the formula fails

**A positive resonance integral.** The derivation gives \(-\beta_{ij}p_{ij}\), and the modulus is correct only for \(\beta_{ij}\le0\). Consider a four-site, four-electron chain with \(x=0\), 0.12, 0.24, 0.36 nm, alternate sites displaced by 0.07 nm in \(y\), \(U=11\) eV, Ohno repulsion and \(\beta=-2.6,-2.2,-2.6\) eV. Reversing the sign of the middle \(\beta\) is undone by reversing the sign of the last two orbitals, so \(S_x\) stays the same while the middle \(p\) becomes negative. Exact diagonalization shows that the form with \(|\beta|\) then yields 0.74 of the true sum.

**Interactions that move electrons.** Add \(\tfrac12KB^2\) for each bond, where \(B=a+a^\dagger\) and \(a=\sum_\sigma c^\dagger_{i\sigma}c_{j\sigma}\). With \(J=a-a^\dagger\) one has \([D,B]=\Delta J\) and \([D,J]=\Delta B\), so

\[
[D,[B^2,D]]=-\Delta^2(2B^2+2J^2)=-4\Delta^2\left(a^2+a^{\dagger2}\right).
\]

The sum rule gains \(-e^2K\Delta^2\langle a^2+a^{\dagger2}\rangle\) per bond, a pair-hopping term. In the same chain with all \(\beta\) negative and \(K=0.5\) eV, the bond formula is 14 % above the true sum. This \(K\) is chosen large for illustration. Orthogonalized carbon p orbitals on neighbouring atoms give about 0.08 to 0.12 eV, and exchange integrals of that size put the bond formula about 2 % above the true sum in the phenol model below. Other integrals move electrons too, such as \((ii|ij)\), about −0.13 eV for minimal-basis orbitals. With their neutral-atom mean-field part absorbed in \(\beta\), they add about 1 %, and all such integrals of the minimal basis together give 2.6 %.

**Approximate states.** The proof uses exact eigenstates and their completeness. With approximate states, a gap between the two sides mixes missing states with the error of the method, even when both start from one reference. For the phenol model below, time-dependent Hartree-Fock with all its states reproduces the bond sum built from Hartree-Fock bond orders. Singles configuration interaction (the Tamm-Dancoff form) with all its states exceeds that sum by about 50 %, so the subtraction cannot be used with it.

## Worked example: the phenol ring

Phenol is the chromophore of poly(4-hydroxystyrene), a base polymer of 248 nm resists. The model has six carbon sites on a regular hexagon of side 0.140 nm and one oxygen at 0.136 nm from C1, with \(x\) along the C–O axis. Carbon gives one pi electron and oxygen two, eight in all.

The parameters are rough typical values: \(\beta_{CC}=-2.4\) eV, \(\beta_{CO}=-2.0\) eV, \(U_C=11\) eV, \(U_O=18\) eV, \(\varepsilon_O-\varepsilon_C=-22\) eV, with Ohno repulsion. Full configuration interaction has 1225 determinants, and direct diagonalization gives all states.

The bond contributions, in \(e^2\,\)nm² eV, are:

- C1–C2 and its mirror image: \(2\times2.4\times0.6285\times0.070^2=0.0148\)
- C2–C3 and its mirror image: \(2\times2.4\times0.6463\times0.140^2=0.0608\)
- C3–C4 and its mirror image: \(2\times2.4\times0.6424\times0.070^2=0.0151\)
- C1–O: \(2.0\times0.2123\times0.136^2=0.0079\)

They add up to \(S_x=0.0985\ e^2\,\)nm² eV. The sum over all excited states gives the same value. The two ring bonds parallel to \(x\) supply over 60 % of it, and the C–O bond 8 %.

A simple limit explains the size. In a six-membered carbon ring without repulsion, the occupied levels \(2\beta,\beta,\beta\) hold six electrons with total energy \(8\beta\). This equals \(6\times2\beta p\), so \(p=2/3\). The squared \(x\)-displacements add up to \(4(a/2)^2+2a^2=3a^2\) for side \(a\), so \(S_x=2e^2|\beta|a^2=0.094\ e^2\,\)nm² eV. The ring bonds of phenol give 0.091. Along \(y\) the squared displacements of a hexagon also add up to \(3a^2\), and the C–O bond adds nothing. The computed \(S_y=0.0897\ e^2\,\)nm² eV fits this.

**Where to stop.** The \(x\)-active states that matter below 8 eV are these:

- 5.36 eV, dipole 0.012 \(e\,\)nm, 0.7 % of \(S_x\)
- 6.70 eV, dipole 0.044 \(e\,\)nm, 13.1 %
- 6.83 eV, dipole 0.109 \(e\,\)nm, 82.4 %

There are 13 excited states of any spin below 8 eV, each multiplet counted once. Six of them are singlets, the only ones the dipole can reach, and together they hold 96.25 %. Stopping there leaves 3.75 %, or 0.0037 \(e^2\,\)nm² eV. Along \(y\) the same cut holds 94.9 % of \(S_y\), nearly all in two lines at 6.72 and 6.93 eV.

This remainder also limits errors in other quantities. The static polarizability is \(2\sum_n|\langle n|\mu_x|0\rangle|^2/(E_n-E_0)\). Each missing term equals twice its share of \(S_x\) divided by \((E_n-E_0)^2\), so the missing part is at most \(2\times0.0037/8^2=1.2\times10^{-4}\ e^2\,\)nm²/eV. The line at 6.83 eV alone gives \(2\times0.109^2/6.83=3.5\times10^{-3}\) in the same unit. The error is thus at most about 3 % of that one line.

**A strong pulse.** At \(k=5\) nm⁻¹ the cosine formula gives 2.39 eV, against 2.46 eV from \(k^2S_x/e^2\). The quadratic law is 3 % too high there. This shows the algebra of the model only. Such a \(k\) needs about \(5\times10^{10}\) V/m for a tenth of the period of the strong line, a field that would ionize the real molecule, and eight electrons in a local potential would take up \(8\hbar^2k^2/2m=7.6\) eV. Even within the model a rectangular pulse of that length is not sudden: it deposits 2.29 or 2.33 eV, depending on the field direction, 2 to 4 % below the cosine formula.

## What the total leaves out

The oscillator-strength sum is \(f_x=2mS_x/(\hbar^2e^2)=2.59\), with \(m\) the electron mass. Compare it with independent electrons in a local potential. There \([x,[h,x]]=\hbar^2/m\) for the one-electron Hamiltonian \(h\), so the oscillator strengths from any one orbital add up to 1. Transitions between two occupied orbitals cancel in the sum, because the energy difference changes sign. The operator \(x\) does not change the symmetry under reflection in the molecular plane, so pi electrons go only to pi-type states. Eight pi electrons thus have a total of 8.

The model total is 68 % short of this. The figure depends on the empirical parameters and is not the share of higher pi-type bound states and the continuum alone. Independent electrons in a local-density potential with a minimal basis put about 4 of the 8 into valence pi transitions. In time-dependent Hartree-Fock with the 6-31G basis, \(f_x\) below 9.5 eV is 4.1 when only pi excitations are kept and 2.3 when they couple to sigma excitations, which move strength to higher energy. These two values come from one small basis, without polarization or diffuse functions, and one energy cut, so they show the direction of the effect and are not converged values for phenol. Sigma electrons also bring strength of their own. \(S_x\) is a budget for the valence pi bands, not for the whole ultraviolet spectrum.

## The film and the real material

With \(1/(\varepsilon_0\hbar c)=4\pi\alpha/e^2\), where \(\alpha\) is the fine-structure constant, the orientation average is

\[
\int\sigma\,dE=\frac{4\pi^2\alpha}{3}\,(0.0985+0.0897)\ \text{eV nm}^2=0.0181\ \text{eV nm}^2 .
\]

A rough density of 1.2 g/cm³ and 120 g/mol per repeat unit give 6.0 rings per nm³. The absorption coefficient (natural logarithm) then integrates to 109 eV/µm. Absorption is nowhere negative, so the valence pi bands of rings that absorb as if isolated cannot average more than 109 µm⁻¹ over any window 1 eV wide. This is a ceiling of the model with its chosen parameters, not a predicted absorption.

The real polymer is transparent enough at 248 nm to serve in resists and absorbs strongly at 193 nm. In the model, 248 nm (5.00 eV) falls between weak lines: the lowest \(y\)-active one at 4.21 eV, with dipole 0.009 \(e\,\)nm, and the \(x\)-active one at 5.36 eV. The 193 nm photon (6.42 eV) lies 0.3 to 0.5 eV below the four strong lines (6.70 and 6.83 eV along \(x\), 6.72 and 6.93 eV along \(y\)), in the wings of these bands. The model does not fix the absorption there. With Gaussian bands of 0.3 eV full width it is 8 µm⁻¹, and with 0.5 eV it is 38 µm⁻¹. For \(\beta_{CC}=-2.3\) eV these lines move to 6.38–6.68 eV and the 0.3 eV value rises to 94 µm⁻¹. For \(-2.5\) eV they move to 6.97–7.21 eV and it falls below 0.1 µm⁻¹. At 248 nm the absorption stays at or below about 0.5 µm⁻¹ in all these cases. This depends on the Gaussian shape and on the oxygen parameters. Lorentzian bands of 0.3 eV full width give 1.6 µm⁻¹ at 248 nm and 30 µm⁻¹ at 193 nm. With \(\varepsilon_O-\varepsilon_C=-20\) eV the Gaussian values become 0.5 and 1.4 µm⁻¹ at 248 nm for the two widths, and about 90 µm⁻¹ at 193 nm for both. The first band of real phenol lies at roughly 4.5 eV, so the model puts it about 0.3 eV too low. It probably also makes it too weak: time-dependent Hartree-Fock for the whole molecule gives this band a dipole of 0.03 \(e\,\)nm in both the 6-31G and 6-31G* bases, more than three times the model value, though it places the band near 6 eV. The model values at 248 nm are therefore not predictions for the polymer. A film also breaks the assumption of an isolated ring. With a rough refractive index \(n=1.7\), the Lorentz local field is \((n^2+2)/3\) times the mean field, and the intensity at given mean field grows as \(n\). If this index came wholly from electrons outside the model, the budget would be multiplied by \([(n^2+2)/3]^2/n=1.56\), to about 170 eV/µm. Part of the index comes from the pi bands themselves, however. Repulsion between pi electrons on different rings is built from occupations, so it drops out of the commutator: it can shift the bands, but it changes their summed strength only through \(p_{ij}\). The factor 1.56 is therefore too large. In a Clausius-Mossotti model where the pi lines and a constant background together give \(n=1.7\), the budget is about 143 eV/µm if that index holds at 2 eV and about 126 eV/µm if it holds at 5 eV. A constant background is itself a crude assumption.

Other changes, made one at a time with the rest held fixed, act on \(S_x\) itself:

- Halving all intersite repulsions at fixed \(U\) lowers it by 11 %. Halving only those beyond nearest neighbours lowers it by 4 %, and halving \(U\) and \(V\) together (with \(\varepsilon_i+U_iz_i/2\) fixed) raises it by 1 %, so the effect of screening depends on which repulsions are screened.
- Strengthening \(\beta_{CC}\) by 0.1 eV raises it by 4 %.
- Second-neighbour resonance, scaled from \(\beta_{CC}\) by the overlap of minimal-basis (STO-3G) p orbitals, lowers it by 2 %. With the opposite sign, which orthogonalized orbitals give in a local-density calculation, it raises it by about 3 %. Resonance across the ring (para positions), scaled in the same way, lowers it by 4 %.
- Replacing the site-diagonal dipole by the full \(x\) matrix of the same orbitals after symmetric orthogonalization raises it by 3 %: about 1.7 % from the outward shift of the orbital centroids and 1.0 % from the intersite elements.
- These orbital-based estimates depend on the orbital. A more diffuse atomic Hartree-Fock 2p orbital (neighbour overlap 0.32 instead of 0.21) gives −5 % for second neighbours, +6 % with the opposite sign, −12 % for para resonance and +7 % for the full dipole matrix.

Thermal excitation of electronic states plays no part. The lowest excited state of any spin lies at 3.5 eV, and its Boltzmann factor at a bake temperature of 383 K is about \(10^{-46}\). Vibrations are another matter. The OH torsion, near 290 cm⁻¹ in a rough Hartree-Fock estimate (6-31G), has a Boltzmann factor of about 0.3 there. Scaling \(\beta_{CO}\) by the mean cosine of the torsion angle lowers \(S_x\) by about 1 %, half of it from zero-point motion. The effect of temperature on band widths is outside the model.
